# The Nielsen–Martin stress in plane waves and its kinetic term: a program that tests the result

```python
"""Plane-wave stress from a homogeneous strain r -> (1 + eps) r.

Result under test (atomic units), with sigma_ab = (1/Omega) dE/d eps_ab:
    sigma_kin_ab = -(1/Omega) sum f |c|^2 K_a K_b,   K = k + G,
and the total stress obtained by adding Coulomb and exchange terms.
Omega: cell volume; c: plane-wave coefficients; f: occupation times k weight.
The scaled density N = Omega * rho is the quantity kept fixed under strain.
Model: rigid Gaussian ions, Kohn-Sham electrons with Dirac exchange only.
Cell vectors are rows; plane waves are labelled by integer triples.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants, e as e_charge

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
GPA = e_charge * 1e21                  # GPa per eV/angstrom^3
STRESS = HARTREE / BOHR**3             # eV/angstrom^3 per atomic unit

CELL_A = np.array([[3.2, 0.0, 0.0], [0.4, 3.4, 0.0], [0.3, 0.5, 3.6]])
CELL = CELL_A / BOHR
POSITIONS = np.array([[0.0, 0.0, 0.0], [0.5, 0.5, 0.5]])
CHARGES = np.array([2.0, 2.0])
WIDTHS_A = np.array([0.6, 0.8])
WIDTHS = WIDTHS_A / BOHR
KPOINTS = 0.25 * np.array([[1, 1, 1], [1, 1, -1], [1, -1, 1], [-1, 1, 1]])
BANDS = 2
F_OCC = 2.0 / len(KPOINTS)             # spin factor times k weight
CUTOFFS_EV = [60.0, 120.0, 240.0]


def reciprocal(cell):
    return 2 * np.pi * np.linalg.inv(cell).T


def plane_wave_sets(cutoff_ev):
    r = np.arange(-8, 9)
    m = np.stack(np.meshgrid(r, r, r, indexing="ij"), -1).reshape(-1, 3)
    b = reciprocal(CELL)
    return [m[0.5 * np.sum(((m + k) @ b)**2, axis=1) < cutoff_ev / HARTREE]
            for k in KPOINTS]


SETS = {ec: plane_wave_sets(ec) for ec in CUTOFFS_EV}
NGRID = 4 * max(np.abs(m).max() for m in SETS[CUTOFFS_EV[-1]]) + 1
FREQ = np.rint(np.fft.fftfreq(NGRID, 1.0 / NGRID)).astype(int)
LABELS = np.stack(np.meshgrid(FREQ, FREQ, FREQ, indexing="ij"), -1)
NPTS = NGRID**3


def volume(cell):
    return abs(np.linalg.det(cell))


def ion_fields(cell, positions):
    """G vectors, 1/G^2 (zero at G = 0) and each ion's charge in G space."""
    g = LABELS @ reciprocal(cell)
    g2 = np.sum(g**2, axis=-1)
    inv = np.zeros_like(g2)
    inv[g2 > 1e-12] = 1 / g2[g2 > 1e-12]
    ions = [z * np.exp(-g2 * w**2 / 4) * np.exp(-2j * np.pi * (LABELS @ s))
            for z, w, s in zip(CHARGES, WIDTHS, positions)]
    return g, inv, ions


def kinetic_energy(cell, sets, coeffs):
    b = reciprocal(cell)
    return sum(F_OCC * 0.5 * np.sum(np.sum(((m + k) @ b)**2, axis=1)
                                    * np.sum(abs(c)**2, axis=1))
               for k, m, c in zip(KPOINTS, sets, coeffs))


def coulomb_energy(cell, scaled_density, positions=POSITIONS):
    _, inv, ions = ion_fields(cell, positions)
    d = np.fft.fftn(scaled_density) / NPTS - sum(ions)
    return 2 * np.pi / volume(cell) * np.sum(abs(d)**2 * inv)


def exchange_energy(cell, scaled_density):
    vol = volume(cell)
    rho = scaled_density / vol
    return -0.75 * np.cbrt(3 / np.pi) * vol * np.mean(rho**(4 / 3))


def solve(cell, sets, positions=POSITIONS, start=None):
    """Self-consistent ground state in a fixed set of plane-wave labels."""
    vol, b = volume(cell), reciprocal(cell)
    _, inv, ions = ion_fields(cell, positions)
    ion_total = sum(ions)
    pairs = [tuple(np.moveaxis((m[:, None] - m[None]) % NGRID, -1, 0))
             for m in sets]
    places = [tuple((m % NGRID).T) for m in sets]
    kin = [0.5 * np.sum(((m + k) @ b)**2, axis=1)
           for k, m in zip(KPOINTS, sets)]
    dens = np.full((NGRID,) * 3, CHARGES.sum()) if start is None else start
    old_n, old_r = [], []
    converged = False
    for _ in range(80):
        v = 4 * np.pi / vol * inv * (np.fft.fftn(dens) / NPTS - ion_total)
        vx = -np.cbrt(3 / np.pi * np.maximum(dens, 0) / vol)
        v = v + np.fft.fftn(vx) / NPTS
        out, coeffs, gaps = np.zeros_like(dens), [], []
        for pair, place, t in zip(pairs, places, kin):
            energies, vecs = eigh(v[pair] + np.diag(t),
                                  subset_by_index=[0, BANDS])
            gaps.append(energies[BANDS] - energies[BANDS - 1])
            coeffs.append(vecs[:, :BANDS])
            for n in range(BANDS):
                box = np.zeros((NGRID,) * 3, complex)
                box[place] = vecs[:, n]
                out += F_OCC * abs(np.fft.ifftn(box) * NPTS)**2
        res = out - dens
        if np.max(abs(res)) < 1e-7:
            converged = True
            break
        old_n.append(dens.ravel())
        old_r.append(res.ravel())
        old_n, old_r = old_n[-6:], old_r[-6:]
        new = old_n[-1] + 0.5 * old_r[-1]
        if len(old_n) > 1:
            dn = np.array(old_n[:-1]) - old_n[-1]
            dr = np.array(old_r[:-1]) - old_r[-1]
            gamma = np.linalg.lstsq(dr.T, -old_r[-1], rcond=None)[0]
            new = new + gamma @ (dn + 0.5 * dr)
        dens = new.reshape(dens.shape)
    assert converged, "self-consistency not reached"
    t = kinetic_energy(cell, sets, coeffs)
    c = coulomb_energy(cell, out, positions)
    x = exchange_energy(cell, out)
    return dict(T=t, C=c, X=x, E=t + c + x, dens=out, coeffs=coeffs,
                gap=min(gaps))


def stress_formulas(cell, sets, state):
    """Analytic kinetic, Coulomb and exchange stress in atomic units."""
    vol, b = volume(cell), reciprocal(cell)
    kin = np.zeros((3, 3))
    for k, m, c in zip(KPOINTS, sets, state["coeffs"]):
        kv = (m + k) @ b
        weight = F_OCC * np.sum(abs(c)**2, axis=1)
        kin -= np.einsum("g,ga,gb->ab", weight, kv, kv) / vol
    g, inv, ions = ion_fields(cell, POSITIONS)
    d = np.fft.fftn(state["dens"]) / NPTS - sum(ions)
    shape = sum(0.5 * w**2 * ion for w, ion in zip(WIDTHS, ions))
    factor = 2 * abs(d)**2 * inv**2 - 2 * np.real(np.conj(d) * shape) * inv
    cou = 2 * np.pi / vol**2 * np.einsum("xyz,xyza,xyzb->ab", factor, g, g)
    cou -= np.eye(3) * state["C"] / vol
    exc = -np.eye(3) * state["X"] / (3 * vol)
    return kin, cou, exc


def stretched_orbitals(deform, sets, coeffs):
    """Kinetic energy and worst overlap error of orbitals stretched in space.

    Gradients are numerical differences of psi(deform^-1 r); the integral is
    a sum over points of the deformed cell.
    """
    n = 2 * max(np.abs(m).max() for m in sets) + 1
    s = np.stack(np.meshgrid(*[np.arange(n) / n] * 3, indexing="ij"), -1)
    points = s.reshape(-1, 3) @ CELL @ deform.T
    back, b, step = np.linalg.inv(deform), reciprocal(CELL), 1e-3
    energy, error = 0.0, 0.0
    for k, m, c in zip(KPOINTS, sets, coeffs):
        kv = (m + k) @ b

        def orbital(r):
            return np.exp(1j * (r @ back.T) @ kv.T) @ c
        u = orbital(points)
        overlap = u.conj().T @ u / len(u)
        error = max(error, np.max(abs(overlap - np.eye(BANDS))))
        for axis in np.eye(3):
            du = (orbital(points + step * axis)
                  - orbital(points - step * axis)) / (2 * step)
            energy += 0.5 * F_OCC * np.sum(abs(du)**2) / len(u)
    return energy, error


# Reference ground state and analytic stress
EC = CUTOFFS_EV[1]
sets = SETS[EC]
vol = volume(CELL)
ref = solve(CELL, sets)
kin, cou, exc = stress_formulas(CELL, sets, ref)
total = kin + cou + exc
assert ref["gap"] * HARTREE > 0.5      # bands 2 and 3 apart at each sampled k

# Exact reciprocal map against its linear form: the error must be quadratic
direction = np.array([[1.0, 0.3, -0.2], [0.3, 0.5, 0.4], [-0.2, 0.4, 0.8]])
map_error = []
for h in (2e-3, 1e-3):
    exact = reciprocal(CELL @ (np.eye(3) + h * direction).T)
    linear = reciprocal(CELL) @ (np.eye(3) - h * direction).T
    map_error.append(np.max(abs(exact - linear)))
map_ratio = map_error[0] / map_error[1]
assert abs(map_ratio - 4) < 0.05

# Orbitals stretched in real space
h = 1e-3
tp, err_p = stretched_orbitals(np.eye(3) + h * direction, sets, ref["coeffs"])
tm, err_m = stretched_orbitals(np.eye(3) - h * direction, sets, ref["coeffs"])
space_slope = (tp - tm) / (2 * h)
formula_slope = vol * np.sum(kin * direction)
assert max(err_p, err_m) < 1e-10
assert abs(space_slope / formula_slope - 1) < 5e-5

# Strain derivatives, frozen term by term and fully re-solved
h = 5e-4
COMPONENTS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
NAMES = ["xx", "yy", "zz", "yz", "xz", "xy"]
fd_total, fd_relaxed_kin = [], []
worst_frozen = 0.0
for a, b in COMPONENTS:
    eps = np.zeros((3, 3))
    eps[a, b] += 0.5 * h
    eps[b, a] += 0.5 * h
    cells = [CELL @ (np.eye(3) + sign * eps).T for sign in (1, -1)]
    frozen = [np.array([kinetic_energy(c, sets, ref["coeffs"]),
                        coulomb_energy(c, ref["dens"]),
                        exchange_energy(c, ref["dens"])]) for c in cells]
    slopes = (frozen[0] - frozen[1]) / (2 * h * vol)
    formulas = np.array([kin[a, b], cou[a, b], exc[a, b]])
    worst_frozen = max(worst_frozen, np.max(abs(slopes - formulas)) * STRESS)
    plus, minus = [solve(c, sets, start=ref["dens"]) for c in cells]
    fd_total.append((plus["E"] - minus["E"]) / (2 * h * vol))
    fd_relaxed_kin.append((plus["T"] - minus["T"]) / (2 * h * vol))
analytic = np.array([total[a, b] for a, b in COMPONENTS])
worst_total = np.max(abs(np.array(fd_total) - analytic)) * STRESS
# Central differences leave errors of order h^2 times the third derivative
assert worst_frozen < 2e-5
assert worst_total < 2e-5

# The kinetic energy alone is not stationary; the total energy is
kin_gap = (fd_relaxed_kin[0] - kin[0, 0]) * STRESS
rest_relaxed = fd_total[0] - fd_relaxed_kin[0]
rest_gap = (rest_relaxed - cou[0, 0] - exc[0, 0]) * STRESS
assert abs(kin_gap) > 1e-3
assert abs(kin_gap + rest_gap) < 2e-5

# Internal force on the second ion along a generic direction
shift = np.array([0.010, 0.006, -0.004])
moved = [solve(CELL, sets, POSITIONS + sign * np.array([0 * shift, shift]),
               start=ref["dens"])["E"] for sign in (1, -1)]
distance = np.linalg.norm(shift @ CELL)
force = -(moved[0] - moved[1]) / (2 * distance) * HARTREE / BOHR
assert abs(force) < 1e-5

# Dependence on the size of the fixed plane-wave set
pressures, energies = [], []
for ec in CUTOFFS_EV:
    state = ref if ec == EC else solve(CELL, SETS[ec], start=ref["dens"])
    tensor = sum(stress_formulas(CELL, SETS[ec], state))
    pressures.append(-np.trace(tensor) / 3 * STRESS)
    energies.append(state["E"] * HARTREE)
assert energies[0] > energies[1] > energies[2]
assert pressures[0] < pressures[2]
assert abs(pressures[1] - pressures[2]) < abs(pressures[0] - pressures[2])

# One plane wave followed by hand: the heaviest in the lowest band, first k
c0 = ref["coeffs"][0][:, 0]
top = np.argmax(abs(c0)**2)
k_top = (sets[0][top] + KPOINTS[0]) @ reciprocal(CELL)
part = -F_OCC * abs(c0[top])**2 * k_top[0]**2 / vol * STRESS

for i, row in enumerate(CELL_A):
    print(f"cell vector a{i + 1} (angstrom):", *row)
print("ion charges (e):", *CHARGES)
print("ion Gaussian widths w (angstrom):", *WIDTHS_A)
print("fractional position of ion 2:", *POSITIONS[1])
for k in KPOINTS:
    print("fractional k-point:", *k)
print(f"occupation times k weight f: {F_OCC:.2f}")
print(f"cell volume (angstrom^3): {vol * BOHR**3:.4f}")
print(f"main cutoff (eV): {EC:.0f}")
print("plane waves at the four k-points:", *[len(m) for m in sets])
print(f"smallest direct gap at sampled k (eV): {ref['gap'] * HARTREE:.3f}")
print(f"kinetic energy T (eV): {ref['T'] * HARTREE:.4f}")
print(f"Coulomb energy with ion self-energy (eV): {ref['C'] * HARTREE:.4f}")
print(f"exchange energy (eV): {ref['X'] * HARTREE:.4f}")
print(f"hbar^2/m (eV angstrom^2): {HARTREE * BOHR**2:.5f}")
print("heaviest plane wave, integer label:", *sets[0][top])
print("its K (1/angstrom):", *[f"{q:.5f}" for q in k_top / BOHR])
print(f"its weight |c|^2: {abs(c0[top])**2:.5f}")
print(f"its part of kinetic xx stress (eV/angstrom^3): {part:.6f}")
print("stress in eV/angstrom^3:")
print("ab  kinetic  Coulomb  exchange  total  re-solved")
for name, (a, b), fd in zip(NAMES, COMPONENTS, fd_total):
    values = [kin[a, b], cou[a, b], exc[a, b], total[a, b], fd]
    print(name, *[f"{q * STRESS:10.6f}" for q in values])
print(f"worst frozen-term error (eV/angstrom^3): {worst_frozen:.1e}")
print(f"worst total-stress error (eV/angstrom^3): {worst_total:.1e}")
print(f"trace of kinetic stress (eV/angstrom^3): {np.trace(kin) * STRESS:.6f}")
print(f"-2T/Omega (eV/angstrom^3): {-2 * ref['T'] / vol * STRESS:.6f}")
print(f"kinetic pressure (GPa): {-np.trace(kin) / 3 * STRESS * GPA:.2f}")
print(f"total pressure (GPa): {pressures[1] * GPA:.2f}")
print(f"map error ratio on halving strain: {map_ratio:.4f}")
print(f"real-space kinetic slope (eV): {space_slope * HARTREE:.5f}")
print(f"same slope from formula (eV): {formula_slope * HARTREE:.5f}")
print(f"stretched-orbital overlap error: {max(err_p, err_m):.1e}")
print("relaxed kinetic xx derivative/Omega (eV/angstrom^3):",
      f"{fd_relaxed_kin[0] * STRESS:.6f}")
print(f"kinetic relaxation part, xx (eV/angstrom^3): {kin_gap:.6f}")
print(f"potential relaxation part, xx (eV/angstrom^3): {rest_gap:.6f}")
print(f"force on ion 2 along test direction (eV/angstrom): {force:.1e}")
for ec, en, p in zip(CUTOFFS_EV, energies, pressures):
    print(f"cutoff {ec:.0f} eV: E = {en:.4f} eV, P = {p:.6f} eV/angstrom^3")
print("finished without a failed check")
```

It prints:

```
cell vector a1 (angstrom): 3.2 0.0 0.0
cell vector a2 (angstrom): 0.4 3.4 0.0
cell vector a3 (angstrom): 0.3 0.5 3.6
ion charges (e): 2.0 2.0
ion Gaussian widths w (angstrom): 0.6 0.8
fractional position of ion 2: 0.5 0.5 0.5
fractional k-point: 0.25 0.25 0.25
fractional k-point: 0.25 0.25 -0.25
fractional k-point: 0.25 -0.25 0.25
fractional k-point: -0.25 0.25 0.25
occupation times k weight f: 0.50
cell volume (angstrom^3): 39.1680
main cutoff (eV): 120
plane waves at the four k-points: 114 116 117 118
smallest direct gap at sampled k (eV): 3.471
kinetic energy T (eV): 26.5484
Coulomb energy with ion self-energy (eV): 4.0519
exchange energy (eV): -22.1833
hbar^2/m (eV angstrom^2): 7.61996
heaviest plane wave, integer label: 0 0 0
its K (1/angstrom): 0.49087 0.40425 0.33928
its weight |c|^2: 0.93184
its part of kinetic xx stress (eV/angstrom^3): -0.021841
stress in eV/angstrom^3:
ab  kinetic  Coulomb  exchange  total  re-solved
xx  -0.415332   0.196988   0.188787  -0.029556  -0.029556
yy  -0.439786   0.194545   0.188787  -0.056453  -0.056453
zz  -0.500501   0.189016   0.188787  -0.122697  -0.122697
yz   0.010115   0.007366   0.000000   0.017481   0.017481
xz  -0.001133   0.001787   0.000000   0.000654   0.000654
xy  -0.009765   0.002200   0.000000  -0.007565  -0.007565
worst frozen-term error (eV/angstrom^3): 2.5e-07
worst total-stress error (eV/angstrom^3): 1.7e-07
trace of kinetic stress (eV/angstrom^3): -1.355618
-2T/Omega (eV/angstrom^3): -1.355618
kinetic pressure (GPa): 72.40
total pressure (GPa): 11.15
map error ratio on halving strain: 3.9955
real-space kinetic slope (eV): -40.45823
same slope from formula (eV): -40.45815
stretched-orbital overlap error: 1.0e-15
relaxed kinetic xx derivative/Omega (eV/angstrom^3): -0.164718
kinetic relaxation part, xx (eV/angstrom^3): 0.250613
potential relaxation part, xx (eV/angstrom^3): -0.250613
force on ion 2 along test direction (eV/angstrom): -1.5e-13
cutoff 60 eV: E = 8.6107 eV, P = 0.058666 eV/angstrom^3
cutoff 120 eV: E = 8.4171 eV, P = 0.069569 eV/angstrom^3
cutoff 240 eV: E = 8.4084 eV, P = 0.070397 eV/angstrom^3
finished without a failed check
```
